# Electron density at the LaAlO3/SrTiO3 interface from a pinned film potential

A film of LaAlO3 is grown cell by cell on SrTiO3 that ends in a TiO2 plane. Both materials are insulators, yet the interface can conduct once the film is a few cells thick. The film consists of charged planes, LaO with \(+e\) and AlO2 with \(-e\) per in-plane cell in the formal ionic count, while the planes of SrTiO3 are neutral. How many electrons does electrostatics send to the interface, and how does that number depend on the film thickness?

## One cell of film

Let \(z\) point outward, from substrate to surface. The in-plane cell has area \(a^2\), the film cell has height \(c\), and \(e>0\). The last TiO2 plane lies at \(z=0\), the LaO plane at \(c/2\) and the AlO2 plane at \(c\). The space between planes is given the linear permittivity \(\varepsilon=\varepsilon_0\varepsilon_r\) of the film. This is a continuum assumption, used here down to half a cell.

By Gauss's law the field jumps by \(\sigma/\varepsilon\) across a sheet of charge density \(\sigma\). It vanishes below the LaO plane, equals \(e/(a^2\varepsilon)\) between LaO and AlO2, and vanishes again outside. The potential drop from interface to surface is

\[
V=\phi(0)-\phi(c)=\int_0^c E\,dz=\frac{e}{a^2\varepsilon}\,\frac c2 .
\]

The mean field in the cell is therefore

\[
E_0=\frac{e}{2a^2\varepsilon}.
\]

The factor one half arises because the field fills half of the cell. It is the origin of the "half an electron" below.

## Many cells, with charge transferred

Now take \(N\) cells, so that \(t=Nc\), and move \(\nu\) electrons per in-plane cell from the outermost AlO2 plane to the TiO2 plane at \(z=0\). The TiO2 plane then carries \(-\nu e\) and the outermost AlO2 plane \((-1+\nu)e\). Adding up the charge from below gives two alternating fields:

\[
E=-\frac{\nu e}{a^2\varepsilon}\quad\text{(first half of each cell)},\qquad
E=\frac{(1-\nu)e}{a^2\varepsilon}\quad\text{(second half)}.
\]

Each acts over a total length \(Nc/2=t/2\), so the drop is

\[
V=\frac t2\,\frac{e}{a^2\varepsilon}\,\bigl[(1-\nu)-\nu\bigr]
=\frac{e\,t}{a^2\varepsilon}\left(\frac12-\nu\right).
\tag{1}
\]

Two limits are immediate. For \(\nu=0\) the drop is \(E_0t\) and grows without bound as the film thickens. For \(\nu=\tfrac12\) it vanishes at every thickness: the field still alternates in sign from plane to plane, but its mean is zero.

The same result follows from macroscopic electrostatics. A film cell has charge \(+e\) at \(c/2\) and \(-e\) at \(c\), hence a dipole \(-ec/2\) and a formal polarization

\[
P_f=\frac{-ec/2}{a^2c}=-\frac{e}{2a^2}.
\]

Deep in the substrate the displacement \(D\) is zero. Crossing the transferred electrons changes it to \(-e\nu/a^2\). Setting \(\varepsilon E+P_f=-e\nu/a^2\) gives \(E=(e/a^2\varepsilon)(\tfrac12-\nu)\), which is equation (1) divided by \(t\).

As a numerical test, the potentials of all the individual sheets were summed for 1, 3, 4, 10 and 20 cells with \(\nu=0\), 0.13 and 0.4, using the material values given below. The sums agreed with equation (1) to within \(10^{-9}\) V.

## What fixes the transferred charge

Equation (1) leaves \(\nu\) free. To fix it, let the electrons come from valence states at the film surface, all at one energy, and go to the conduction edge of the substrate at the interface. Let \(\Delta\) be the energy from the film's valence edge up to the substrate's conduction edge, both taken at the interface. It is the cost of the transfer before the potential drop is counted. For now, neither band bending in the substrate nor filling of either band costs energy.

The field energy per in-plane cell is \(a^2\int \tfrac12\varepsilon E^2dz\). With the two fields found above,

\[
U_{\rm field}=a^2\,\frac t2\,\frac{\varepsilon}{2}\left(\frac{e}{a^2\varepsilon}\right)^2\bigl[\nu^2+(1-\nu)^2\bigr]
=\frac{e^2t}{4a^2\varepsilon}\bigl[\nu^2+(1-\nu)^2\bigr].
\]

The total is \(U(\nu)=U_{\rm field}+\Delta\,\nu\). Since the derivative of the bracket is \(2\nu-2(1-\nu)=4\nu-2\),

\[
\frac{dU}{d\nu}=\Delta-\frac{e^2t}{a^2\varepsilon}\left(\frac12-\nu\right)=\Delta-eV .
\tag{2}
\]

The second derivative, \(e^2t/(a^2\varepsilon)\), is positive, so \(U\) has a single minimum on \(\nu\ge0\). There are two cases.

If \(eE_0t\le\Delta\), the slope at \(\nu=0\) is not negative, and convexity keeps it non-negative for larger \(\nu\). The minimum is at \(\nu=0\), and no charge moves.

If \(eE_0t>\Delta\), the energy first falls as \(\nu\) increases, and the minimum lies where the slope vanishes:

\[
eV=\Delta .
\]

This is the pinning of the potential drop. It means that the surface valence edge, raised by \(eV\), has come level with the substrate conduction edge. Further thickness brings more charge and no larger drop.

## The density law and its limits

Inserting \(V=\Delta/e\) in equation (1) gives

\[
\frac12-\nu=\frac{a^2\varepsilon\Delta}{e^2t}.
\]

The critical thickness follows from \(eE_0t_c=\Delta\):

\[
t_c=\frac{\Delta}{eE_0}=\frac{2a^2\varepsilon\Delta}{e^2}.
\]

The right-hand side of the previous equation is thus \(t_c/(2t)\), and

\[
\boxed{\;\nu=\frac12\left(1-\frac{t_c}{t}\right)\quad(t>t_c),\qquad \nu=0\quad(t\le t_c)\;}
\tag{3}
\]

with sheet density \(n_s=\nu/a^2\).

Just above threshold, \(\nu\approx(t-t_c)/(2t_c)\): the density starts from zero continuously, with a finite slope. For a thick film the shortfall from one half is \(t_c/(2t)\), which decays slowly. The mean field that remains is \(\Delta/(et)\), so at finite thickness the film is never fully screened in this model. If \(\Delta\to0\), then \(t_c\to0\) and half an electron moves at any thickness. If \(\varepsilon\to\infty\), then \(t_c\to\infty\) and none moves, because the film's own polarizability has removed the field.

The derivation used the source of electrons only through a fixed cost per electron. Independent surface donors at another single energy would give the same law with their own \(\Delta\), provided they are numerous enough to supply \(\nu\).

## Numbers for LaAlO3 on SrTiO3

Rough typical parameters are \(a=0.3905\) nm, \(c=0.378\) nm, \(\varepsilon_r=24\) and \(\Delta=3.2\) eV. The polar charge is

\[
\frac{e}{2a^2}=\frac{1.602\times10^{-19}\ \text{C}}{2\,(0.3905\times10^{-7}\ \text{cm})^2}=52.5\ \mu\text{C/cm}^2 .
\]

Divided by \(24\,\varepsilon_0\), it gives \(E_0=24.7\) MV/cm, or 0.934 V per cell. Hence

\[
t_c=\frac{3.2\ \text{V}}{2.472\ \text{V/nm}}=1.29\ \text{nm}=3.42\ \text{cells}.
\]

A real film has a whole number of cells, so the first one with transferred charge has four. The quantity in equation (3) is still 3.42 cells; putting in 4 would wrongly give zero density at four cells. For ten cells,

\[
\nu=\tfrac12\left(1-\frac{1.294}{3.780}\right)=0.329,\qquad n_s=2.16\times10^{14}\ \text{cm}^{-2}.
\]

| Cells | \(\nu\) | \(n_s\) (cm⁻²) | Mean field (MV/cm) |
|---|---|---|---|
| 3 | 0 | 0 | 24.7 |
| 4 | 0.072 | 4.7×10¹³ | 21.2 |
| 6 | 0.215 | 1.41×10¹⁴ | 14.1 |
| 10 | 0.329 | 2.16×10¹⁴ | 8.5 |
| 20 | 0.414 | 2.72×10¹⁴ | 4.2 |

The thick-film limit is \(3.28\times10^{14}\) cm⁻², and 20 cells reach 83 % of it. Minimizing the sheet energy numerically for 1 to 6, 10 and 20 cells, without using equation (3), reproduced \(\nu\) to within \(10^{-5}\) on both sides of the threshold.

The zero at three cells is a statement without thermal excitation. There the drop is 2.80 V, so the levels miss each other by 0.40 eV, about 15 times \(k_BT\) at 300 K. Electrons and holes are excited in equal numbers, so the density falls roughly as \(e^{-0.40\,\text{eV}/2k_BT}\approx e^{-7.7}\), not as \(e^{-15}\). The band-filling model of the next section gives about \(2\times10^{10}\) cm⁻² with a 10 nm substrate depth and \(4\times10^{10}\) cm⁻² with 20 nm, some three orders of magnitude below the density at four cells.

## Restoring the band filling

Electrons at the interface create a field in the substrate, which bends its bands into a well. Let the Fermi level lie \(\delta_e\) above the conduction edge at \(z=0\), and \(\delta_h\) below the valence edge at the surface. Measured from the interface conduction edge, the surface valence edge is at \(-\Delta+eV\). Equal Fermi levels on the two sides require

\[
\delta_e=-\Delta+eV-\delta_h
\quad\Longrightarrow\quad
eV=\Delta+\delta_e+\delta_h .
\]

Equation (1) still holds, since the film field depends on the total charge below it and not on how deep that charge spreads. Solving it for \(\nu\),

\[
\nu=\frac12-\frac{a^2\varepsilon}{e^2t}(\Delta+\delta_e+\delta_h)
=\frac12\left[1-\frac{t_c}{t}\left(1+\frac{\delta_e+\delta_h}{\Delta}\right)\right].
\tag{4}
\]

Equation (3) is the limit \(\delta_e+\delta_h\ll\Delta\), with the further condition that the resulting change in \(\nu\) be small compared with \(\nu\) itself. Equation (3) sets both shifts to zero, by placing all transferred electrons at the conduction edge and taking them from a single surface energy. With band filling both shifts depend on \(\nu\), so equation (4) must be solved self-consistently.

For the surface holes I take one parabolic two-dimensional band with two spins and a rough mass \(m_h=2m_e\). Its density of states is \(g=m_h/(\pi\hbar^2)\), and filling it at temperature \(T\) gives

\[
n_s=g\,k_BT\ln\left(1+e^{\delta_h/k_BT}\right)
\;\Longrightarrow\;
\delta_h=k_BT\ln\left(e^{n_s/(gk_BT)}-1\right).
\]

For the substrate, \(\delta_e\) comes from a self-consistent Hartree calculation at 300 K. It has three bands with light and heavy masses \(0.7m_e\) and \(8m_e\), a hard wall at the interface and a depth of 10 nm. If \(D\) is the magnitude of the displacement, the field magnitude is taken as

\[
F(D)=\frac{D}{300\,\varepsilon_0}+\beta D^3,\qquad \beta=7\times10^9\ \text{V m}^5/\text{C}^3 ,
\]

where the cubic term describes the stiffening of SrTiO3 in a strong field. These are rough values.

This calculation has a mechanical test. With \(z\) still pointing outward and electron density \(n(z)\), the magnitude \(D\) grows from zero deep in the substrate to \(en_s\) at the interface, and Gauss's law gives \(dD=e\,n\,dz\). The total pull on the gas per unit area is therefore

\[
\int e\,n\,F\,dz=\int_0^{en_s}F\,dD=\frac{(en_s)^2}{2\cdot300\,\varepsilon_0}+\frac{\beta(en_s)^4}{4}.
\]

In a stationary state the net pressure on the walls must balance it. The computed ratio of pressure to pull was 0.999 for four cells and 0.996 for ten.

For four cells, \(\delta_e=0.035\) eV and \(\delta_h=0.044\) eV. Equation (4) gives

\[
\nu=\tfrac12\left[1-0.856\left(1+\frac{0.079}{3.2}\right)\right]=0.061,
\]

which is 15 % below the ideal value of 0.072. For ten cells, \(\delta_e=0.324\) eV and \(\delta_h=0.235\) eV, and \(\nu\) falls from 0.329 to 0.299, or by 9 %. The energy shifts are larger in the thicker film, but the relative loss of charge is smaller. Subtracting (4) from (3) and dividing by (3) shows why:

\[
\frac{\nu_{\rm ideal}-\nu}{\nu_{\rm ideal}}=\frac{t_c}{t-t_c}\,\frac{\delta_e+\delta_h}{\Delta}.
\]

The first factor is about 5.9 for four cells and 0.52 for ten. It magnifies even a small energy shift when the film is barely above threshold.

The Hartree model leaves out exchange, correlation and the discreteness of atomic layers. The chosen depth of 10 nm also limits how far the gas can spread. Doubling it raises the mean depth of the gas at ten cells from 1.8 to 2.2 nm, so that mean depth is not converged, although \(\nu\) stays at 0.299. At four cells the doubling lowers \(\delta_e\) by about 0.002 eV and the loss of charge from 14.7 to 14.4 %. Given the effects left out, these percentages are sizes and not precise corrections.

## How firm are the other inputs?

Equation (3) contains the film only through \(t/t_c\), and \(t_c\) is proportional to \(\varepsilon_r\Delta\). Lowering \(\varepsilon_r\) by 20 %, with everything else fixed, moves \(t_c\) to 2.74 cells, so that three cells would already carry charge. The ideal \(\nu\) more than doubles at four cells, from 0.072 to 0.158, but rises by only about 10 % at ten cells, to 0.363. Near threshold the density is thus a sensitive measure of the inputs and a poor quantity to predict.

The fields are also extreme, so an intact insulating film with a linear permittivity is a strong assumption. A rough breakdown field for a thick oxide film is 4 MV/cm. The pinned field \(\Delta/(et)\) stays above this until \(t=8.0\) nm, and the field below threshold is about six times as large. A thick-film limit need not apply to a few cells, but it shows how far the model is pushed.

Equilibrium also requires a path for the charge. Consider direct tunnelling through the pinned film. Let \(u\) be the electron energy above the local valence edge, rising linearly from 0 at the surface to \(\Delta\) at the interface. A two-band estimate with film gap \(G=5.6\) eV and mass \(m=0.5m_e\) has the decay constant and exponent

\[
\frac{\hbar^2\kappa^2}{2m}=u\left(1-\frac uG\right),\qquad S=2\int_0^t\kappa\,dz .
\]

With a rough attempt rate of \(10^{15}\) s⁻¹, the transfer time \(e^S/(10^{15}\ \text{s}^{-1})\) is about \(4\times10^{-11}\) s for 4 cells, \(3\times10^{-4}\) s for 10 and \(7\times10^{7}\) s, some two years, for 20. The last value is only an illustration: changing the rough mass by 20 % shifts it by a factor of more than 100.

These times describe the last approach to the pinned state. An uncompensated 20-cell film would have a drop of \(20\times0.934=18.7\) V, and its tilted gap would be crossed within \(5.6/2.472=2.3\) nm, so the first charge would move far faster. By tunnelling alone, however, a thick film could stall with less charge than equation (3) gives. Transfer while the film is still thin during growth, or through defects, may avoid this; the present estimate does not decide it.

## Beside the real interface

Conduction in real samples is commonly reported from about four cells, in line with the threshold found here. That agreement should be read with the 20 % permittivity change in mind, which is enough to shift the first conducting film to three cells. Hall densities are often a few times \(10^{13}\) cm⁻², well below the model's \(2.2\times10^{14}\) cm⁻² at ten cells. The band filling estimated above removes only 9 % and does not close this gap. The shape of the law is not commonly seen either: the Hall density is usually reported to set in abruptly and then to change far less with thickness than equation (3) predicts, and the compensating holes at a bare surface are usually not seen in transport. If the model's total were right and a sample showed \(3\times10^{13}\) cm⁻², about 14 % of the transferred electrons would be counted as mobile, and the rest would have to be trapped or otherwise missed.

The ideal surface is a further assumption open to doubt. Oxygen vacancies can supply electrons at a different cost. If that cost were half of \(\Delta\), with all else fixed, \(t_c\) would fall to 1.7 cells and the ideal \(\nu\) at ten cells would rise to 0.41. Intermixing of cations across the interface changes the plane charges themselves. If La and Sr only trade places between the two planes next to the interface, the total charge is conserved and the field changes only between those planes. If a fraction \(x\) is exchanged, positive charge moves below the first half cell, and the drop in equation (1) gains the constant \(x\,ec/(2a^2\varepsilon)=x\times0.934\) V, which does not grow with thickness. This lowers the threshold, to 3.17 cells for \(x=0.25\) and 2.92 cells for \(x=0.5\). Equation (3) is therefore a count of transferred electrons for an abrupt, stoichiometric film in equilibrium, and not a prediction of the Hall density. The numerical output below lists the main values used here.

## Numbers as computed

```
Inputs: a = 0.3905 nm, c = 0.378 nm, eps_r = 24.0, Delta = 3.2 eV
Temperature 300 K, kT = 0.0259 eV
Half electron per cell: 3.279e+14 cm^-2
Polar charge e/(2a^2): 52.53 uC/cm^2
Unscreened film field: 24.72 MV/cm
Unscreened drop per cell: 0.934 V
Critical thickness: 1.294 nm = 3.424 cells
First conducting whole number of cells: 4
Ideal law: cells, t (nm), nu (per cell), n_s (cm^-2), drop (V), field (MV/cm)
   3  1.134  0.0000  0.000e+00  2.803  24.72
   4  1.512  0.0720  4.719e+13  3.200  21.16
   5  1.890  0.1576  1.033e+14  3.200  16.93
   6  2.268  0.2146  1.408e+14  3.200  14.11
  10  3.780  0.3288  2.156e+14  3.200  8.47
  20  7.560  0.4144  2.717e+14  3.200  4.23
Substrate inputs: eps_r = 300, cubic term 7.0e+09 V m^5/C^3, masses 0.7 and 8.0 m_e
Surface hole mass: 2.0 m_e
With band filling, 4 cells: nu = 0.061 per cell, n_s = 4.02e+13 cm^-2
  delta_e = 0.035 eV, delta_h = 0.044 eV, mean gas depth = 3.38 nm
  reduction from ideal law = 14.7 %, wall pressure / pull = 0.9992
With band filling, 10 cells: nu = 0.299 per cell, n_s = 1.96e+14 cm^-2
  delta_e = 0.324 eV, delta_h = 0.235 eV, mean gas depth = 1.84 nm
  reduction from ideal law = 9.1 %, wall pressure / pull = 0.9955
Film permittivity 20 % lower: t_c = 1.036 nm = 2.74 cells
  nu at 4 cells then = 0.1576 per cell
  nu at 10 cells then = 0.3630 per cell
Rough thick-film breakdown field: 4.0 MV/cm
Ideal residual field falls to it at t = 8.00 nm
Tunnelling inputs: film gap 5.6 eV, mass 0.5 m_e, attempt rate 1e+15 1/s
  4 cells: exponent = 10.5, transfer time = 3.7e-11 s
  10 cells: exponent = 26.3, transfer time = 2.7e-04 s
  20 cells: exponent = 52.6, transfer time = 7.1e+07 s
```
